# Sheet Charge as a Displacement Jump in Finite-Volume Poisson Solvers

## What dimensions and symmetry fix

The charge of an atomically thin channel is known per unit area. Charge per area has the dimension of electric displacement $D$, so it can be matched to a change in $D$ without introducing a length. Reflection symmetry supplies the factor. A sheet of charge $\sigma$ per area, alone in a medium symmetric about $z=0$, must have $D_z(-z)=-D_z(z)$. Gauss's law then gives $D_z=\pm\sigma/2$ on the two sides, a jump of $\sigma$.

A volume density $\sigma/a$ needs a length $a$. If $\varepsilon$ is the absolute permittivity, $a/\varepsilon$ has the dimension of an inverse capacitance per area. An assigned thickness can therefore enter the result through the ratio of $a/\varepsilon$ to the other inverse capacitances. The analysis below finds the coefficient of this effect. Two other errors also appear: one depends on the potential drop across $a$ compared with $k_BT/e$, when the density follows the local potential, and one on the ratio of mesh spacing to $a$.

## The continuous problem

The channel lies at $z=0$ between a bottom gate at $V_b$ and a top gate at $V_t$. It is in equilibrium with a grounded source, whose Fermi level is the zero of energy. The elementary charge is $e>0$, gate voltages are measured from flat band, and the oxides hold no charge. The potential $\phi$ is continuous, with $\phi_s$ its value on the sheet.

The channel has one parabolic electron band of mass $m$, spin degeneracy $g_s$ and valley degeneracy $g_v$. The number of states per area in $dk$ is $g_sg_v\,k\,dk/2\pi$. Since $E=\hbar^2k^2/2m$ gives $k\,dk=m\,dE/\hbar^2$, the density of states is constant:

$$g=\frac{g_sg_vm}{2\pi\hbar^2}.$$

The band edge lies at $E_0-e\phi_s$. Integrating the Fermi function upward from it gives

$$n(\phi_s)=g k_BT\ln(1+e^{\eta}),\qquad \eta=\frac{e\phi_s-E_0}{k_BT}.$$

The quantum capacitance is the derivative of the charge magnitude:

$$C_q=e\frac{dn}{d\phi_s}=\frac{e^2g}{1+e^{-\eta}}.$$

Integrate $\nabla\cdot\mathbf D=\rho$ over a flat box enclosing a piece of the sheet, and let its height vanish. The side fluxes vanish with the height, the enclosed charge does not, and

$$D_z(0^+)-D_z(0^-)=-e\,n(\phi_s). \tag{1}$$

## The equation at a sheet node

Place mesh nodes on the sheet and on every dielectric interface. Let $h_\pm$ be the spacings above and below the sheet, and $\varepsilon_\pm$ the normal permittivities there. In one dimension $D_z=-\varepsilon\,d\phi/dz$, so (1) becomes

$$\varepsilon_+\frac{\phi_0-\phi_1}{h_+}+\varepsilon_-\frac{\phi_0-\phi_{-1}}{h_-}=-e\,n(\phi_0). \tag{2}$$

In two dimensions, column $i$ has control width $\Delta x_i$, half the sum of the adjacent lateral spacings $\ell_{i-1}$ and $\ell_i$. Integrating over the control cell multiplies both sides of (2) by $\Delta x_i$ and adds to the left side the lateral flux

$$\frac{\varepsilon^{\parallel}_+h_++\varepsilon^{\parallel}_-h_-}{2}\left(\frac{\phi_{i,0}-\phi_{i+1,0}}{\ell_i}+\frac{\phi_{i,0}-\phi_{i-1,0}}{\ell_{i-1}}\right),$$

where $\varepsilon^\parallel$ is the in-plane permittivity. The charge term is $-e\,n\,\Delta x_i$. The cell height appears in the lateral dielectric flux, which vanishes as the mesh is refined, but not in the charge.

## Nodal exactness in one dimension

In a cell without charge, $D_z$ is constant and $\phi$ is linear, so the two-point flux is exact. Adding potential drops through the layers above the sheet, and likewise below, gives

$$D_z(0^+)=-C_t(V_t-\phi_s),\qquad D_z(0^-)=-C_b(\phi_s-V_b),$$

with $1/C_t=\sum t/\varepsilon$ over the upper layers of thickness $t$, and $1/C_b$ defined similarly below. Inserting both in (1) and changing the overall sign,

$$C_t(V_t-\phi_s)+C_b(V_b-\phi_s)=e\,n(\phi_s). \tag{3}$$

The discrete equations eliminate to the same relation whatever the cell sizes, so the nodal values carry no discretization error. The left side decreases with $\phi_s$ and the right side increases, so the root is unique. Three pairs of gate voltages, each on a coarse and on an irregular mesh, gave a largest difference from the root of (3) of $7\times10^{-16}$ V.

Differentiating (3) with respect to $V_t$ at fixed $V_b$ gives $C_t-(C_t+C_b)\phi_s'=C_q\phi_s'$. With $C_g=C_t+C_b$,

$$\phi_s'=\frac{C_t}{C_g+C_q},\qquad e\frac{dn}{dV_t}=\frac{C_qC_t}{C_g+C_q}. \tag{4}$$

The second expression is the gate-to-channel capacitance, the response of the sheet charge. For $C_q\gg C_g$ it tends to $C_t$. For $C_q\ll C_g$ it tends to $C_qC_t/C_g$, and the potential follows the gates almost as if the sheet were empty. The charge on the top gate itself responds as $C_t(1-\phi_s')=C_t(C_b+C_q)/(C_g+C_q)$, which tends to $C_tC_b/C_g$, the series capacitance between the gates, when the sheet is empty.

## Newton iteration without damping

Collect the interior potentials in a vector $\phi$. The equations are

$$F(\phi)=A\phi-b+q(\phi)=0,$$

where $A$ holds the dielectric couplings, $b$ the gate voltages, and $q$ equals $e\,n\,\Delta x$ at sheet nodes and zero elsewhere. The Jacobian is $J=A+\mathrm{diag}(C_q\Delta x)$, with the added term on sheet nodes.

First, $Jv\ge0$ implies $v\ge0$, entry by entry. Suppose the smallest entry $v_i$ is negative. Row $i$ of $Jv$ is a sum of positive couplings times $v_i-v_j$, plus non-negative coefficients times $v_i$. No term is positive, so a non-negative sum requires every term to vanish, and all neighbours equal $v_i$. Repeating this reaches a node next to a gate, where the gate coupling times $v_i$ is strictly negative: a contradiction. Hence $J^{-1}$ has no negative entries.

Second, a solution $\phi^*$ exists and is unique, because $F$ is the gradient of a strictly convex function that grows without bound: $A$ is positive definite, and the integral of $n$ is convex and non-negative.

Third, $n$ is convex, so it lies above its tangents. For a Newton step from any $\phi^{(0)}$ to $\phi^{(1)}$,

$$0=F(\phi^*)\ge F(\phi^{(0)})+J_0(\phi^*-\phi^{(0)})=J_0(\phi^*-\phi^{(1)}).$$

The last equality uses $F(\phi^{(0)})=J_0(\phi^{(0)}-\phi^{(1)})$. Multiplication by $J_0^{-1}$ gives $\phi^{(1)}\ge\phi^*$. The tangent inequality at $\phi^{(1)}$ also gives

$$F(\phi^{(1)})\ge F(\phi^{(0)})+J_0(\phi^{(1)}-\phi^{(0)})=0,$$

so the next step, $-J_1^{-1}F(\phi^{(1)})$, is nowhere positive. From then on the iterates decrease and stay above $\phi^*$. They converge, and because $J$ is bounded their limit satisfies $F=0$.

Uniform starts at $\pm5$ V and two random starts between $-3$ and 3 V, on a two-dimensional mesh with a gate ripple of 0.5 V amplitude, showed this monotone decrease and converged in at most seven steps. If holes are added, the total charge is no longer convex in $\phi$. The solution remains unique, but this proof of undamped convergence is lost.

## The cost of an assigned thickness

Use the coordinate $s=\int dz/\varepsilon$, measured from the bottom gate, with total $S$. Then $D_z=-d\phi/ds$. For grounded gates and unit positive charge per area at $s'$, the potential is linear on each side:

$$G(s,s')=\frac{s_<(S-s_>)}{S}=s_<-\frac{ss'}{S},$$

where $s_<$ and $s_>$ are the smaller and larger of $s,s'$. The slopes $(S-s')/S$ and $-s'/S$ make $D_z$ jump by one, as required.

Average over a normalized charge profile in both arguments. With $s_<=\tfrac12(s+s'-|s-s'|)$,

$$\langle G\rangle=\frac{\langle s\rangle(S-\langle s\rangle)}{S}-\frac12\langle|s-s'|\rangle. \tag{5}$$

For a sheet the last term is zero. Then $\langle s\rangle=1/C_b$ and $S-\langle s\rangle=1/C_t$, so (5) gives $1/C_g$. For a uniform slab of width $a$, centred on the sheet in a single dielectric, the first term is unchanged and

$$\langle|z-z'|\rangle=\frac{2}{a^2}\int_0^a u(a-u)\,du=\frac a3.$$

The slab thus replaces $1/C_g$ by $1/C_g-a/(6\varepsilon)$. By (5), smearing the charge while keeping its mean $s$ fixed lowers its electrostatic cost.

Let the density depend on the charge-averaged potential $\bar\phi$. At fixed gate voltages and to first order in $a$,

$$\delta\bar\phi=-\frac{e\,\delta n}{C_g}+\frac{e\,n\,a}{6\varepsilon},\qquad e\,\delta n=C_q\,\delta\bar\phi.$$

Eliminating $\delta\bar\phi$,

$$\frac{\delta n}{n}=\frac{a/(6\varepsilon)}{1/C_g+1/C_q}. \tag{6}$$

If instead each point of the slab has density $n(\phi(z))/a$, (6) still gives the limit of small $a$. The next corrections to $\delta n/n$ are of order $a^2$, and are small compared with one while the potential drop across the slab is well below $k_BT/e$. They need not be small compared with (6). In subthreshold $C_q$ is small and so is (6), and the field between unequal gates can make the second-order term the larger one until $a$ is very small. In a gas that is not strongly degenerate, a larger drop gathers the charge on the side of higher potential.

A different error arises if the density $n/a$ is placed in one node volume of height $h$. The node then carries $n h/a$, as if the density of states were multiplied by $h/a$. In subthreshold, where the charge hardly affects the potential, the charge is wrong by this factor and tends to zero as $h\to0$. Choosing $a=h$ cancels the two lengths and restores (2).

## A dual-gated monolayer

Take rough typical values for a monolayer of MoS$_2$ at 300 K: 5 nm of HfO$_2$ above (relative permittivity 18), 20 nm of SiO$_2$ below (3.9), $m=0.5\,m_e$, $g_s=g_v=2$ and $E_0=0.3$ eV. The layer is a 0.65 nm dielectric with relative permittivity 6 normal to the plane and 15 in it, and the sheet lies at its midplane. This dielectric thickness is geometry, separate from any charge thickness.

The upper stack has $5/18+0.325/6=0.332$ nm of thickness divided by relative permittivity, so $C_t=2.667\ \mu$F/cm$^2$. Similarly $C_b=0.171\ \mu$F/cm$^2$. For $V_t=1$ V and $V_b=0$ the solution is $\phi_s=0.3150$ V, and (3) reads

$$2.667(1-0.3150)-0.171(0.3150)=1.773\ \mu\mathrm{C/cm^2}.$$

This is $n=1.107\times10^{13}$ cm$^{-2}$. The Fermi level is 15 meV above the band edge, less than $k_BT=25.9$ meV, so the gas is only partly degenerate. With $C_q=42.9\ \mu$F/cm$^2$, (4) gives $42.9\times2.667/45.75=2.50\ \mu$F/cm$^2$, matching the finite difference of mesh solutions.

Newton iteration from 0 V gives 0.9396, 0.3260, 0.3156 and 0.3150 V. The first step sees an almost empty sheet and lands near $C_tV_t/C_g$. The later steps descend, as proved.

For a slab filling the layer, $a/(6\varepsilon)=0.0204$ cm$^2/\mu$F, while $1/C_g+1/C_q=0.3756$ cm$^2/\mu$F. Equation (6) predicts a density error of $+5.4\%$ relative to the sheet. Solving the nonlinear balance with the reduced inverse capacitance gives $+5.7\%$.

With a density that follows the local potential, the error is $+9.3\%$ and the charge centroid moves 0.10 nm towards the top gate. In the sheet solution the mean normal field in the layer is about 0.18 V/nm, a drop near 0.12 V across 0.65 nm. In the slab solution the drop is 0.09 V. Both exceed $k_BT/e$, so the small-drop condition fails. For slabs of 0.02 and 0.01 nm, the density change exceeds (6) by about 2.85% and 1.4% of the predicted change, halving with $a$ as a first-order limit should.

Lumping with $a=0.65$ nm makes the result depend on the mesh. With both gates at 0 V, spacings of 0.325 and 0.0325 nm give 0.500 and 0.050 of the correct charge. At $V_t=1$ V the densities are $1.05\times10^{13}$ and $6.1\times10^{12}$ cm$^{-2}$, errors of $-5\%$ and $-45\%$, with sheet potentials of 0.346 and 0.594 V. On the coarser mesh the reduced quantum capacitance still far exceeds $C_g$, so the gates nearly fix the charge. On the finer mesh the two are comparable, and both charge and potential are badly wrong.

## Lateral variation and order of convergence

Let the top gate carry a small ripple $V_1\cos qx$. In a layer with normal and in-plane permittivities $\varepsilon^\perp,\varepsilon^\parallel$, Poisson's equation gives $\phi''=\kappa^2\phi$ for the ripple amplitude, with $\kappa=q\sqrt{\varepsilon^\parallel/\varepsilon^\perp}$. Writing $Y=\varepsilon^\perp\kappa$, the amplitudes $(\phi,D_z)$ cross a thickness $t$ through

$$M=\begin{pmatrix}\cosh\kappa t&-Y^{-1}\sinh\kappa t\\-Y\sinh\kappa t&\cosh\kappa t\end{pmatrix}.$$

Let $L$ and $U$ be the products of these matrices below and above the sheet. The bottom gate has no ripple, so $D_z(0^-)=(L_{22}/L_{12})\phi_1$, where $\phi_1$ is the sheet amplitude. At the top, $V_1=U_{11}\phi_1+U_{12}D_z(0^+)$. The linearized jump is $D_z(0^+)-D_z(0^-)=-C_q\phi_1$. Hence

$$\frac{\phi_1}{V_1}=\frac{1}{U_{11}+U_{12}(L_{22}/L_{12}-C_q)}. \tag{7}$$

As $q\to0$, $U_{11}\to1$, $U_{12}\to-1/C_t$ and $L_{22}/L_{12}\to-C_b$, which recovers (4).

The same mode gives the mesh error. For uniform lateral spacing $\ell$, the second difference replaces $q^2$ by $q_\ell^2=(4/\ell^2)\sin^2(q\ell/2)=q^2[1+O(\ell^2)]$. Let $\kappa$ now contain $q_\ell$. With uniform normal spacing $h$ inside a layer, solutions $e^{\pm\kappa_hz}$ obey

$$\cosh\kappa_hh=1+\tfrac12\kappa^2h^2,\qquad \kappa_h=\kappa[1+O(h^2)].$$

At a layer boundary, the half-cell lateral flux $\tfrac12h\varepsilon^\parallel q_\ell^2\phi_0$ cancels the even part $\varepsilon^\perp(\cosh\kappa_hh-1)\phi_0/h$ of the normal flux. What remains has coefficient

$$\pm\frac{\varepsilon^\perp\sinh\kappa_hh}{h}=\pm\varepsilon^\perp\kappa\sqrt{1+\tfrac14\kappa^2h^2}.$$

Decay rates and interface fluxes are thus both second-order accurate, and so is the response. This covers smooth modes on layerwise uniform meshes, not the field singularities at electrode edges.

For a 20 nm period, (7) gives 0.2766 at $V_t=0$ and 0.0331 at 1 V. Halving the mesh spacing reduced the errors by factors of 4.01 and 3.91, close to the expected four.

A strong ripple of 0.3 V about 1 V gives densities between $0.84$ and $1.37\times10^{13}$ cm$^{-2}$. Solving (3) separately in each column gives $0.64$ to $1.58\times10^{13}$ cm$^{-2}$, because it omits the lateral spreading of the field. The last mesh refinement changed the two-dimensional values by 0.03%.

## What the model leaves out

The stack is a plausible transistor geometry, and the top-oxide field of 1.1 MV/cm is below a rough breakdown value of 5 MV/cm. For an assumed barrier of 2 eV and a tunnelling mass of $0.15\,m_e$, direct tunnelling through that oxide has an estimated transmission near $10^{-11}$. This estimate can change by orders of magnitude with either input, and leakage through defects is not included. Real interfaces violate the assumption of no trapped charge. With a rough $10^{12}$ traps per eV cm$^2$, neutral at $\phi_s=0$, trapping takes up about $3\times10^{11}$ cm$^{-2}$, or 3% of $n$. First-order exchange lowers the chemical potential by $(2k_F/\pi)\,e^2/4\pi\varepsilon$ at zero temperature. With $\varepsilon$ the mean of the two oxide permittivities (relative value 10.95) and no screening by carriers or gates, this is 49 meV (the exchange energy per electron is two thirds of it), which would raise the density by $8\times10^{11}$ cm$^{-2}$ or 7% of $n$. At 300 K the same estimate falls to about 39 meV, or 6%. Six upper valleys of assumed mass $0.6\,m_e$, placed 0.15 eV higher, would add 2% at fixed potential. Omitting the layer's dielectric thickness raises $n$ by 19%, so removing the arbitrary charge thickness is no reason to remove the physical dielectric. The sheet is itself an idealization, and the thickness errors above are measured against it. The electron density of a real monolayer has a finite, nearly rigid extent normal to the plane. By (5), an assumed Gaussian profile of rms width 0.1 nm would raise $n$ by about 3%, an indicative figure only, since a continuum permittivity is doubtful on that scale. Further values are in the numerical output.

## Computed results

```
Top oxide: 5.0 nm, permittivity 18.0
Bottom oxide: 20.0 nm, permittivity 3.9
Layer: 0.65 nm, permittivity normal 6.0, in-plane 15.0
Mass 0.5 m_e, valleys 2, band edge 0.3 eV, T 300.0 K
Gate voltages top, bottom: 1.0, 0.0 V; kT = 0.02585 eV
2D density of states: 4.1773e+14 1/(eV cm2)
C_top, C_bottom: 2.6674, 0.1709 uF/cm2
Sheet potential: 0.315006 V
Fermi level above band edge: 15.006 meV
Sheet density: 1.10682e+13 cm^-2
Quantum capacitance: 42.912 uF/cm2
D_z above, below sheet: -1.82713, -0.05382 uC/cm2
Displacement jump: -1.77331 uC/cm2
Gate capacitance, difference: 2.50189 uF/cm2
Gate capacitance, formula: 2.50189 uF/cm2
Largest 1D node error over test meshes: 7.2e-16 V
Newton steps from 0 V (1D): 6; most in 2D tests: 7
Sheet potential after each 1D step (V): 0.939595 0.326028 0.315637 0.315008 0.315006 0.315006
Rigid slab 0.65 nm: density 1.17042e+13 cm^-2, error 5.75 %
Local slab 0.325 nm: density 1.14875e+13 cm^-2, error 3.79 %, centroid 0.0307 nm
Local slab 0.65 nm: density 1.20930e+13 cm^-2, error 9.26 %, centroid 0.1023 nm
Small-slab excess over first order, 0.02 and 0.01 nm: 2.85, 1.44 %
Subthreshold sheet density (both gates 0 V): 9.8518e+07 cm^-2
Lumped, h=0.3250 nm: off-charge ratio 0.50005, on density 1.0513e+13 cm^-2, potential 0.3464 V
Lumped, h=0.0325 nm: off-charge ratio 0.05001, on density 6.1326e+12 cm^-2, potential 0.5936 V
Ripple response at 0.0 V: formula 0.276590, mesh 0.276642, error ratio 4.005
Ripple response at 1.0 V: formula 0.033100, mesh 0.033111, error ratio 3.912
Strong ripple: amplitude 0.3 V, period 20.0 nm
2D density max, min: 1.3749e+13, 8.4369e+12 cm^-2
1D-column density max, min: 1.5780e+13, 6.4335e+12 cm^-2
Change of 2D densities on last refinement: 0.031 %
Density with layer dielectric omitted: 1.3134e+13 cm^-2
Exchange scale (T=0, unscreened, permittivity 10.95): 49.4 meV
Density equivalent of exchange scale: 8.203e+11 cm^-2
Upper valleys (6, 0.6 m_e, 0.15 eV up), fixed potential: 2.093e+11 cm^-2
Trapped charge for 1e+12 traps/(eV cm2): 3.150e+11 cm^-2
Hole density for a 2.0 eV gap: 1.5e-21 cm^-2
Density at 360 K: 1.11624e+13 cm^-2
Oxide fields top, bottom: 1.146, 0.156 MV/cm
Rough breakdown fields top, bottom: 5, 10 MV/cm (inputs for comparison)
Top-oxide tunnelling (barrier 2.0 eV, mass 0.15 m_e): log10 transmission -11.27
```
